**Two sharp sites with zero first-order coherent fraction**

The program shows that two equally occupied sites half a plane spacing $d$ apart have first-order coherent fraction $f_1=0$, as uniformly spread heights do, but second-order fraction $f_2=1$. Here $F_n=\langle e^{2\pi i n z/d}\rangle$ has modulus $f_n$, $z$ is the emitter height, $n$ the reflection order, and $r$ the reflected amplitude. Fields above NaCl(001) are computed with a one-dimensional sliced-crystal transfer matrix, and the program asserts that the two-beam formula for $r$ agrees with it within 0.005. This model leaves out four (202)-type beams that are also excited in second order at exactly normal incidence and change the yields strongly. The second-order numbers therefore assume a small tilt, of order 0.1°, in a direction that detunes all four. It fits $F_n$ to the summed emission and asserts the expected fractions for one, two and three sites and for uniform heights. Linear programming on a grid of 48 heights asserts that $F_1=0$ allows a site weight from 0 to 0.5, while adding the two-site value of $F_2$, with $f_2=1$, forces it to 0.5. Further assertions cover unequal occupation, a wrong separation, Gaussian vibration and the standard errors from counting noise. The output shows matching first-order yields for two sites and uniform heights, and clearly different second-order yields. With a rough monochromator bandwidth, and with emitters and crystal ions at rest, the largest second-order two-site signal falls to 0.22, against standard errors of about 0.013 in the components of $F_2$.

## Check in Python

```python
"""
RESULT UNDER TEST
Two equally occupied sites half a diffraction-plane spacing apart have zero
first-order coherent fraction, just as uniformly random heights do, but their
second-order coherent fraction is one.

Symbols: d plane spacing; n reflection order; z height above the extended
diffraction planes; F_n = mean of exp(2 pi i n z/d), with modulus f_n
(coherent fraction) and phase 2 pi P_n (coherent position); r reflected
amplitude; R = |r|^2; nu = -arg r; Y = 1 + R + 2 Re(r F_n) emission yield
for dipole excitation;
chi_m Fourier coefficients of the susceptibility; eta reduced energy.
The sliced-crystal transfer matrix supplies fields independently of the
two-beam formula. It is one-dimensional and omits four oblique reflections that
are also excited in second order at exactly normal incidence; second-order
results assume a small tilt that detunes them.
Lengths are in nm and energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog
from pyscf import gto, scf

HC = const.h * const.c / const.e * 1e9
R_E = const.physical_constants["classical electron radius"][0] * 1e9
BOHR = const.physical_constants["Bohr radius"][0] * 1e9

lattice = 0.564                 # rough NaCl lattice constant
d = lattice / 2
volume = lattice**3
height = 0.200                  # chosen height of the first site
f_absorb = 2.0                  # round absorptive part per NaCl unit
orders = (1, 2, 3)


def ion_form_factors(symbol, charge):
    """Electron count and form factors of a closed-shell free ion."""
    mol = gto.M(atom=f"{symbol} 0 0 0", charge=charge, basis="def2-tzvp",
                verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.kernel()
    assert mf.converged
    x, w = np.polynomial.legendre.leggauss(500)
    x, w = (x + 1) / 2, w / 2
    radius, weight = 25 * x**3, 75 * x**2 * w
    points = np.zeros((len(radius), 3))
    points[:, 2] = radius
    ao = mol.eval_gto("GTOval_sph", points)
    density = np.einsum("gi,ij,gj->g", ao, mf.make_rdm1(), ao)
    shell = 4 * np.pi * radius**2 * density * weight
    values = [shell.sum()]
    for n in orders:
        q = 2 * np.pi * n / d * BOHR
        values.append(np.sum(shell * np.sinc(q * radius / np.pi)))
    return np.array(values)


sodium = ion_form_factors("Na", 1)
chlorine = ion_form_factors("Cl", -1)
assert abs(sodium[0] - 10) < 1e-3
assert abs(chlorine[0] - 18) < 1e-3
f_sum = sodium + chlorine


def bragg_energy(n):
    return n * HC / (2 * d)


def susceptibility(n, f_shift=0.0, f_abs=f_absorb):
    """chi_0 ... chi_3 at the energy of order n; four NaCl units per cell."""
    wavelength = HC / bragg_energy(n)
    prefactor = R_E * wavelength**2 / (np.pi * volume)
    return -prefactor * 4 * (f_sum + f_shift - 1j * f_abs)


def energy_from_eta(n, eta, chi):
    delta = eta * abs(chi[n].real)
    return bragg_energy(n) / np.sqrt(1 + chi[0].real - delta)


def two_beam_r(n, energy, chi):
    delta = 1 + chi[0] - (bragg_energy(n) / energy)**2
    root = np.sqrt(chi[n]**2 - delta**2 + 0j)
    return -(delta - 1j * root) / chi[n]


def period_matrix(energy, chi, slices=240):
    """Transfer of (E, E'/k) down through one plane spacing."""
    k = 2 * np.pi * energy / HC
    step = d / slices
    total = np.broadcast_to(np.eye(2, dtype=complex),
                            (len(energy), 2, 2)).copy()
    for j in range(slices):
        depth = (j + 0.5) * step
        eps = 1 + chi[0]
        for m in orders:
            eps += 2 * chi[m] * np.cos(2 * np.pi * m * depth / d)
        index = np.sqrt(eps)
        angle = k * index * step
        layer = np.empty_like(total)
        layer[:, 0, 0] = layer[:, 1, 1] = np.cos(angle)
        layer[:, 0, 1] = np.sin(angle) / index
        layer[:, 1, 0] = -np.sin(angle) * index
        total = layer @ total
    return total


def matrix_r(energy, chi):
    """Reflection of a half-infinite crystal from its decaying Bloch wave."""
    values, vectors = np.linalg.eig(period_matrix(energy, chi))
    chosen = np.argmin(abs(values), axis=1)
    rows = np.arange(len(energy))
    field, slope = vectors[rows, 0, chosen], vectors[rows, 1, chosen]
    return (field + 1j * slope) / (field - 1j * slope)


eta_scan = np.linspace(-4, 4, 80)
scan = {}
r_error = 0.0
for n in orders:
    chi = susceptibility(n)
    energy = energy_from_eta(n, eta_scan, chi)
    r_formula = two_beam_r(n, energy, chi)
    r_matrix = matrix_r(energy, chi)
    r_error = max(r_error, np.max(abs(r_formula - r_matrix)))
    scan[n] = (energy, r_formula, r_matrix)
# Two-beam theory drops terms of relative size chi; band edges amplify them.
assert r_error < 5e-3

# Width of the forbidden band without absorption, from the matrix trace.
chi_clear = susceptibility(1, f_abs=0.0)
energy_gap = energy_from_eta(1, np.linspace(-1.5, 1.5, 1201), chi_clear)
trace = np.trace(period_matrix(energy_gap, chi_clear), axis1=1, axis2=2).real
inside = energy_gap[abs(trace) > 2]
gap_width = inside[-1] - inside[0]
width = {n: bragg_energy(n) * abs(susceptibility(n)[n].real) for n in orders}
assert abs(gap_width / width[1] - 1) < 0.01

# Phase travel across the transparent total-reflection range.
edge_energy = energy_from_eta(1, np.array([-0.999, 0.999]), chi_clear)
edge_phase = -np.angle(two_beam_r(1, edge_energy, chi_clear))
assert edge_phase[0] > 0.97 * np.pi and 0 < edge_phase[1] < 0.03 * np.pi


def emission(energy, r, heights, weights):
    """Sum the actual vacuum intensity at the emitters."""
    k = 2 * np.pi * energy[:, None] / HC
    z = np.asarray(heights)[None, :]
    field = np.exp(-1j * k * z) + r[:, None] * np.exp(1j * k * z)
    return abs(field)**2 @ np.asarray(weights)


def fitted_F(n, heights, weights):
    """Fit the complex F_n to independently generated emission."""
    energy, r, r_independent = scan[n]
    signal = emission(energy, r_independent, heights, weights)
    design = np.column_stack((2 * r.real, -2 * r.imag))
    answer = np.linalg.lstsq(design, signal - 1 - abs(r)**2, rcond=None)[0]
    return answer[0] + 1j * answer[1]


two_sites = np.array([height, height + d / 2])
half = np.array([0.5, 0.5])
uniform = height + (np.arange(240) + 0.5) * d / 240
cases = {
    "one site": ([height], [1.0]),
    "two sites": (two_sites, half),
    "three sites": (height + np.arange(3) * d / 3, np.ones(3) / 3),
    "uniform": (uniform, np.ones(240) / 240),
}
expected = {"one site": (1, 1, 1), "two sites": (0, 1, 0),
            "three sites": (0, 0, 1), "uniform": (0, 0, 0)}
fits = {name: [fitted_F(n, *case) for n in orders]
        for name, case in cases.items()}
for name in cases:
    # Small differences come from two-beam theory and 2k versus 2 pi n/d.
    assert np.allclose(np.abs(fits[name]), expected[name], atol=6e-3)
position_2 = (np.angle(fits["two sites"][1]) / (2 * np.pi)) % 1
assert abs(position_2 - (2 * height / d) % 1) < 3e-3

yield_gap = {}
for n in (1, 2):
    energy, _, r = scan[n]
    yield_gap[n] = np.max(abs(emission(energy, r, *cases["two sites"])
                              - emission(energy, r, *cases["uniform"])))
assert yield_gap[1] < 5e-3 and yield_gap[2] > 1


def two_site_fraction(p, separation):
    return np.sqrt(1 - 4 * p * (1 - p) * np.sin(np.pi * separation / d)**2)


p_unequal, separation_off = 0.55, d / 2 + 0.010
f_unequal = abs(fitted_F(1, two_sites, [p_unequal, 1 - p_unequal]))
f_shifted = abs(fitted_F(1, [height, height + separation_off], half))
assert abs(f_unequal - two_site_fraction(p_unequal, d / 2)) < 5e-3
assert abs(f_shifted - two_site_fraction(0.5, separation_off)) < 5e-3

# Gaussian vibration around both sites.
sigma = 0.014
nodes, node_weights = np.polynomial.hermite.hermgauss(24)
blur_z = (two_sites[:, None] + np.sqrt(2) * sigma * nodes).ravel()
blur_w = np.tile(node_weights / np.sqrt(np.pi) / 2, 2)
blurred = [abs(fitted_F(n, blur_z, blur_w)) for n in (1, 2)]
damping = [np.exp(-2 * np.pi**2 * n**2 * sigma**2 / d**2) for n in (1, 2)]
assert blurred[0] < 5e-3 and abs(blurred[1] - damping[1]) < 5e-3

# Which height distributions are compatible with the measured coefficients?
count, site = 48, 10
u = np.arange(count) / count
wave_1, wave_2 = np.exp(2j * np.pi * u), np.exp(4j * np.pi * u)
rows_1 = np.array([np.ones(count), wave_1.real, wave_1.imag])
rows_2 = np.vstack((rows_1, wave_2.real, wave_2.imag))
rhs_1 = np.array([1.0, 0.0, 0.0])
rhs_2 = np.r_[rhs_1, wave_2[site].real, wave_2[site].imag]


def extreme_weight(selection, rows, rhs, sign):
    result = linprog(sign * selection, A_eq=rows, b_eq=rhs,
                     bounds=(0, None), method="highs")
    assert result.success
    return sign * result.fun


at_site = np.zeros(count)
at_site[site] = 1
elsewhere = np.ones(count)
elsewhere[[site, (site + count // 2) % count]] = 0
range_1 = [extreme_weight(at_site, rows_1, rhs_1, s) for s in (1, -1)]
range_2 = [extreme_weight(at_site, rows_2, rhs_2, s) for s in (1, -1)]
stray = extreme_weight(elsewhere, rows_2, rhs_2, -1)
assert np.allclose(range_1, [0, 0.5], atol=1e-4)
assert np.allclose(range_2, [0.5, 0.5], atol=1e-4) and abs(stray) < 1e-4

# Finite photon bandwidth and counting noise.
relative_band, counts = 1.3e-4, 10000
rng = np.random.default_rng(7)
contrast, error_F = {}, {}
for n in (1, 2):
    chi = susceptibility(n)
    center = energy_from_eta(n, 0.0, chi)
    offset = np.linspace(-4, 4, 8001)
    setting = np.linspace(-1.5, 1.5, 81)
    spread = relative_band * bragg_energy(n) / np.sqrt(8 * np.log(2))
    kernel = np.exp(-0.5 * ((setting[:, None] - offset) / spread)**2)
    kernel /= kernel.sum(axis=1)[:, None]
    r = two_beam_r(n, center + offset, chi)
    mean_r, mean_R = kernel @ r, kernel @ abs(r)**2
    F = np.mean(np.exp(2j * np.pi * n * two_sites / d))
    signal = 1 + mean_R + 2 * (mean_r * F).real
    contrast[n] = np.max(abs(signal - 1 - mean_R))
    design = np.column_stack((2 * mean_r.real, -2 * mean_r.imag))
    weight = counts / signal
    covariance = np.linalg.inv(design.T @ (weight[:, None] * design))
    error_F[n] = np.sqrt(np.diag(covariance))
    trials = rng.poisson(counts * signal, size=(3000, len(signal))) / counts
    estimator = covariance @ (design.T * weight)
    estimates = (trials - 1 - mean_R) @ estimator.T
    assert np.allclose(estimates.std(axis=0), error_F[n], rtol=0.10)

mosaic_degree = 0.1
mosaic_shift = bragg_energy(2) * (1 / np.cos(np.radians(mosaic_degree)) - 1)
dispersion = -2.0

print(f"Plane spacing d: {d:.3f} nm")
print(f"Site heights: {two_sites[0]:.3f}, {two_sites[1]:.3f} nm")
print(f"Absorptive part per NaCl unit: {f_absorb:.1f} electrons")
for n in orders:
    print(f"Order {n}: Bragg energy {bragg_energy(n):.1f} eV, "
          f"form-factor sum {f_sum[n]:.2f}")
    print(f"Order {n}: |Re chi_n| {abs(susceptibility(n)[n].real):.3e}, "
          f"width {width[n]:.4f} eV")
print(f"Order 1: |Re chi_0| {abs(susceptibility(1)[0].real):.3e}")
print(f"Order 1 width from transfer matrix: {gap_width:.4f} eV")
print(f"Largest error of two-beam r: {r_error:.1e}")
print("Yields: eta, R, nu/pi, site A, site B, two-site mean, uniform")
for n in (1, 2):
    chi = susceptibility(n)
    energy = energy_from_eta(n, np.array([-0.9, 0.0, 0.9]), chi)
    r = matrix_r(energy, chi)
    site_a = emission(energy, r, two_sites[:1], [1.0])
    site_b = emission(energy, r, two_sites[1:], [1.0])
    spread_yield = emission(energy, r, *cases["uniform"])
    for j, eta in enumerate((-0.9, 0.0, 0.9)):
        print(f"Order {n}: {eta:4.1f} {abs(r[j])**2:.3f} "
              f"{-np.angle(r[j]) / np.pi:.3f} {site_a[j]:.3f} "
              f"{site_b[j]:.3f} {(site_a[j] + site_b[j]) / 2:.3f} "
              f"{spread_yield[j]:.3f}")
print("Fitted coherent fractions f_1, f_2, f_3:")
for name in cases:
    print(f"  {name}: " + ", ".join(f"{abs(F):.3f}" for F in fits[name]))
print(f"Two sites, fitted P_2: {position_2:.3f}")
print(f"Height modulo d/2 from P_2: {position_2 * d / 2:.4f} nm")
for n in (1, 2):
    print(f"Largest two-site/uniform yield gap, order {n}: "
          f"{yield_gap[n]:.4f}")
print(f"Site weight allowed by F_1=0: {abs(range_1[0]):.3f} to "
      f"{range_1[1]:.3f}")
print(f"Site weight with f_2=1 and two-site phase too: {range_2[0]:.3f} to {range_2[1]:.3f}")
print(f"f_1 at occupations {p_unequal:.2f}/{1-p_unequal:.2f}: "
      f"{f_unequal:.3f}")
print(f"f_1 at separation {separation_off:.3f} nm: {f_shifted:.3f}")
print(f"Rough rms vibration: {sigma:.3f} nm")
print(f"Vibration factors, orders 1 and 2: {damping[0]:.3f}, "
      f"{damping[1]:.3f}")
print(f"Fitted f_2 with vibration: {blurred[1]:.3f}")
print(f"Trial dispersion shift: {dispersion:.1f} electrons per NaCl")
for n in (1, 2):
    print(f"Width change from that shift, order {n}: "
          f"{100 * dispersion / f_sum[n]:.1f} %")
print(f"Order 2 shift for {mosaic_degree:.1f} degree tilt: "
      f"{mosaic_shift:.4f} eV")
print(f"Rough relative photon bandwidth: {relative_band:.1e}")
for n in (1, 2):
    print(f"Order {n}: bandwidth {relative_band * bragg_energy(n):.3f} eV, "
          f"two-site contrast {contrast[n]:.3f}")
    print(f"Order {n}: standard errors of Re F, Im F: "
          f"{error_F[n][0]:.4f}, {error_F[n][1]:.4f}")
print(f"Counts per point off Bragg: {counts}; points: {len(setting)}")
print("finished without a failed check")
```

Output:

```
Plane spacing d: 0.282 nm
Site heights: 0.200, 0.341 nm
Absorptive part per NaCl unit: 2.0 electrons
Order 1: Bragg energy 2198.3 eV, form-factor sum 21.44
Order 1: |Re chi_n| 1.364e-04, width 0.2998 eV
Order 2: Bragg energy 4396.6 eV, form-factor sum 14.76
Order 2: |Re chi_n| 2.347e-05, width 0.1032 eV
Order 3: Bragg energy 6594.9 eV, form-factor sum 11.03
Order 3: |Re chi_n| 7.798e-06, width 0.0514 eV
Order 1: |Re chi_0| 1.781e-04
Order 1 width from transfer matrix: 0.2991 eV
Largest error of two-beam r: 8.2e-04
Yields: eta, R, nu/pi, site A, site B, two-site mean, uniform
Order 1: -0.9 0.958 0.857 1.582 2.335 1.958 1.958
Order 1:  0.0 0.831 0.503 0.071 3.592 1.831 1.831
Order 1:  0.9 0.528 0.182 0.458 2.599 1.528 1.528
Order 2: -0.9 0.940 0.858 3.876 3.876 3.876 1.940
Order 2:  0.0 0.767 0.506 2.652 2.652 2.652 1.767
Order 2:  0.9 0.442 0.206 0.909 0.909 0.909 1.442
Fitted coherent fractions f_1, f_2, f_3:
  one site: 1.000, 1.000, 1.000
  two sites: 0.000, 1.000, 0.000
  three sites: 0.000, 0.000, 1.000
  uniform: 0.000, 0.000, 0.000
Two sites, fitted P_2: 0.418
Height modulo d/2 from P_2: 0.0590 nm
Largest two-site/uniform yield gap, order 1: 0.0002
Largest two-site/uniform yield gap, order 2: 1.9277
Site weight allowed by F_1=0: 0.000 to 0.500
Site weight with f_2=1 and two-site phase too: 0.500 to 0.500
f_1 at occupations 0.55/0.45: 0.100
f_1 at separation 0.151 nm: 0.111
Rough rms vibration: 0.014 nm
Vibration factors, orders 1 and 2: 0.953, 0.823
Fitted f_2 with vibration: 0.823
Trial dispersion shift: -2.0 electrons per NaCl
Width change from that shift, order 1: -9.3 %
Width change from that shift, order 2: -13.6 %
Order 2 shift for 0.1 degree tilt: 0.0067 eV
Rough relative photon bandwidth: 1.3e-04
Order 1: bandwidth 0.286 eV, two-site contrast 0.000
Order 1: standard errors of Re F, Im F: 0.0035, 0.0039
Order 2: bandwidth 0.572 eV, two-site contrast 0.223
Order 2: standard errors of Re F, Im F: 0.0125, 0.0125
Counts per point off Bragg: 10000; points: 81
finished without a failed check
```
